# When a High-Permittivity Blocking Layer Reduces Gate Back-Injection: a program that tests the result

```python
# Result under test: gate back-injection through a blocking layer at fixed
# displacement D is governed by the exponent
#   S = 4 sqrt(2 m) phi^(3/2) / (3 hbar q F),  F = D/(kappa eps0),
# so the layer strength is M = kappa sqrt(m) phi^(3/2), and a high-kappa layer
# helps only if its band offset phi stays above a break-even value.
# Symbols: kappa relative permittivity, phi gate-to-band offset (eV),
# m tunnelling mass (units of the electron mass), F field (V/m),
# J current density (A/m^2), u trapped electron charge per area (C/m^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, expit

q, h, hbar = const.e, const.h, const.hbar
m0, eps0 = const.m_e, const.epsilon_0
nm = 1e-9
T_room = 300.0

layers = {"ref": (4.0, 3.0, 0.4), "A": (10.0, 2.5, 0.4), "B": (20.0, 1.0, 0.2)}
kappa_ref, phi_ref, mass_ref = layers["ref"]
V_stack = 16.8
eot_block = 6 * nm
t_trap, kappa_trap = 6 * nm, 8.0
t_tunnel, kappa_tunnel = 5 * nm, 4.0
phi_hole, mass_hole = 4.0, 0.4
E_fermi = 5.0


def exponent(F, phi, mass):
    return 4 * np.sqrt(2 * mass * m0) * (q * phi)**1.5 / (3 * hbar * q * F)


def log_current(F, phi, mass):
    return np.log(q**2 * F**2 / (8 * np.pi * h * phi)) - exponent(F, phi, mass)


def strength(kappa, phi, mass):
    return kappa * np.sqrt(mass) * phi**1.5


def supply_current(F, phi, mass, T):
    """One-dimensional integral over the extra barrier height W (eV)."""
    if T == 0:
        W = np.linspace(0, 4, 8001)
        supply = W
    else:
        kT = const.k * T / q
        W = np.linspace(-phi, 4, 8001)
        supply = kT * np.logaddexp(0, W / kT)
    S = exponent(F, phi, mass) * np.maximum(1 + W / phi, 0)**1.5
    return 4*np.pi*q*mass*m0*q**2/h**3 * simpson(supply*np.exp(-S), x=W)


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def numerical_action(F, height, mass):
    """Twice the integrated decay constant, by quadrature over position."""
    x_turn = height / F
    total = 0.0
    for s, w in zip(nodes, weights):
        local = height - F * (s * x_turn)
        total = total + w * np.sqrt(2 * mass * m0 * q * local) / hbar
    return 2 * x_turn * total


def brute_current(F, phi, mass, T):
    """Explicit sum over energy and lateral wavevector."""
    energy = np.linspace(-1.2, 0.8, 1001)[:, None]
    k_max = np.sqrt(2 * mass * m0 * 1.2 * q) / hbar
    k = np.linspace(0, k_max, 501)[None, :]
    lateral = (hbar * k)**2 / (2 * mass * m0 * q)
    trans = np.exp(-numerical_action(F, phi - energy + lateral, mass))
    inner = trapezoid(trans * k / (2 * np.pi), x=k[0], axis=1)
    occupation = expit(-energy[:, 0] * q / (const.k * T))
    return 2 * q / h * q * trapezoid(inner * occupation, x=energy[:, 0])


def airy_transmission(F, phi, mass):
    """Exact transmission from a free-electron metal into a linear potential."""
    g = (2 * mass * m0 * q * F / hbar**2)**(1 / 3)
    Ai, dAi, Bi, dBi = airy(g * phi / F)
    psi, slope = Bi + 1j * Ai, -g * (dBi + 1j * dAi)
    k = np.sqrt(2 * m0 * E_fermi * q) / hbar
    incoming = (psi + slope / (1j * k * mass)) / 2
    return g / (np.pi * mass * k * abs(incoming)**2)


def inverse_caps(t_block, kappa):
    near = t_trap / (2 * kappa_trap * eps0) + t_tunnel / (kappa_tunnel * eps0)
    total = near + t_trap/(2*kappa_trap*eps0) + t_block/(kappa*eps0)
    return total, near


def displacements(u, t_block, kappa):
    total, near = inverse_caps(t_block, kappa)
    D_block = (V_stack - u * near) / total
    return D_block, D_block + u


def poisson_fields(u, t_block, kappa):
    """Finite-volume solution; charge sheet in the middle of the trap layer."""
    sections = [(t_block, kappa), (t_trap / 2, kappa_trap),
                (t_trap / 2, kappa_trap), (t_tunnel, kappa_tunnel)]
    n = 10
    dx = np.concatenate([np.full(n, t / n) for t, _ in sections])
    eps = np.concatenate([np.full(n, kap * eps0) for _, kap in sections])
    c = eps / dx
    size = len(c) - 1
    matrix = np.diag(c[:-1] + c[1:])
    matrix -= np.diag(c[1:-1], 1) + np.diag(c[1:-1], -1)
    rhs = np.zeros(size)
    rhs[0] = -V_stack * c[0]
    rhs[2 * n - 1] -= u
    pot = np.concatenate([[-V_stack], np.linalg.solve(matrix, rhs), [0.0]])
    field = np.diff(pot) / dx
    return field[0], field[-1]


def saturation(kappa, phi, mass, scale=1.0):
    """Charge at which gate electrons balance substrate holes.
    scale multiplies both tunnelling exponents."""
    t_block = eot_block * kappa / kappa_ref
    total, near = inverse_caps(t_block, kappa)

    def imbalance(u):
        Db, Dt = displacements(u, t_block, kappa)
        gate = log_current(Db / (kappa * eps0), phi, mass * scale**2)
        hole = log_current(Dt/(kappa_tunnel*eps0), phi_hole, mass_hole*scale**2)
        return gate - hole
    return brentq(imbalance, -0.999*V_stack/(total-near), 0.999*V_stack/near,
                  xtol=1e-15)


print(f"Stack voltage {V_stack:.1f} V; blocking equivalent thickness "
      f"{eot_block/nm:.1f} nm (kappa {kappa_ref:.0f})")
print(f"Trap layer {t_trap/nm:.1f} nm, kappa {kappa_trap:.0f}; tunnel layer "
      f"{t_tunnel/nm:.1f} nm, kappa {kappa_tunnel:.0f}")
print(f"Hole barrier {phi_hole:.1f} eV, hole mass {mass_hole:.2f} m0; "
      f"metal Fermi energy {E_fermi:.1f} eV")
M_hole = strength(kappa_tunnel, phi_hole, mass_hole)
M_ref = strength(*layers["ref"])
print(f"Tunnel-layer hole strength M_t = {M_hole:.3f} eV^1.5 m0^0.5")
D_neutral = displacements(0, eot_block, kappa_ref)[0]
print(f"Neutral-stack displacement {D_neutral:.5f} C/m^2")
F_ref = D_neutral / (kappa_ref * eps0)
log_ref = log_current(F_ref, phi_ref, mass_ref)
S_ref = exponent(F_ref, phi_ref, mass_ref)
J300_ref = supply_current(F_ref, phi_ref, mass_ref, T_room)
total_change = {}
residual = {}

for name, (kappa, phi, mass) in layers.items():
    t_block = eot_block * kappa / kappa_ref
    for thickness in (t_block, eot_block):
        for charge in (0.0, 0.008, -0.005):
            Db, Dt = displacements(charge, thickness, kappa)
            fb, ft = poisson_fields(charge, thickness, kappa)
            assert abs(fb * kappa * eps0 / Db - 1) < 1e-9
            assert abs(ft * kappa_tunnel * eps0 / Dt - 1) < 1e-9
    F = poisson_fields(0, t_block, kappa)[0]
    assert F * t_block > phi
    S = exponent(F, phi, mass)
    assert abs(numerical_action(F, phi, mass) / S - 1) < 1e-4
    J0 = np.exp(log_current(F, phi, mass))
    correction = supply_current(F, phi, mass, 0) / J0
    assert abs(correction - (1 - 1 / S)) < 3 / S**2
    J300 = supply_current(F, phi, mass, T_room)
    assert abs(brute_current(F, phi, mass, T_room) / J300 - 1) < 2e-3
    r = np.sqrt(phi / (E_fermi * mass))
    matching = 4 * r / (1 + r**2)
    exact_factor = airy_transmission(F, phi, mass) * np.exp(S)
    # Airy asymptotics leave a relative error of order 1/S
    assert abs(exact_factor / matching - 1) < 0.05
    M = strength(kappa, phi, mass)
    print(f"[{name}] kappa {kappa:.0f}, offset {phi:.2f} eV, mass {mass:.2f} m0,"
          f" thickness {t_block/nm:.1f} nm")
    print(f"[{name}] field {F/1e9:.3f} V/nm, drop {F*t_block:.2f} V, "
          f"tunnel distance {phi/F/nm:.2f} nm")
    print(f"[{name}] M = {M:.3f} eV^1.5 m0^0.5, M/M_ref = {M/M_ref:.3f}, "
          f"exponent S = {S:.2f}")
    print(f"[{name}] J(0 K formula) {J0:.3e} A/m^2, J(300 K) {J300:.3e} A/m^2, "
          f"exact matching factor {exact_factor:.3f}")

    D_sat = saturation(kappa, phi, mass)
    Db, Dt = displacements(D_sat, t_block, kappa)
    assert Db / (kappa * eps0) * t_block > phi
    assert Dt / (kappa_tunnel * eps0) * t_tunnel > phi_hole

    def charge_rate(t, y):
        db, dt = displacements(y[0] * 0.01, t_block, kappa)
        gate = np.exp(log_current(db / (kappa * eps0), phi, mass))
        hole = np.exp(log_current(dt/(kappa_tunnel*eps0), phi_hole, mass_hole))
        return [(gate - hole) / 0.01]
    run = solve_ivp(charge_rate, (0, 1e4), [0.8], method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert run.success and abs(run.y[0, -1] * 0.01 - D_sat) < 1e-6
    strong = saturation(kappa, phi, mass, scale=100.0)
    Db_s, Dt_s = displacements(strong, t_block, kappa)
    assert abs(Db_s / Dt_s / (M / M_hole) - 1) < 0.01
    total, near = inverse_caps(t_block, kappa)
    residual[name] = D_sat
    print(f"[{name}] saturation: D_b/D_t {Db/Dt:.3f}, exponent law M/M_t "
          f"{M/M_hole:.3f}")
    print(f"[{name}] residual electrons {D_sat/q/1e16:.2f} x 10^12 cm^-2, "
          f"flat-band shift {D_sat*(total-near):+.2f} V")

    if name == "ref":
        continue
    log_k = log_current(F, phi_ref, mass_ref)
    log_kp = log_current(F, phi, mass_ref)
    log_all = log_current(F, phi, mass)
    decades = np.array([log_k-log_ref, log_kp-log_k, log_all-log_kp])/np.log(10)
    total_change[name] = np.log10(J300 / J300_ref)
    print(f"[{name}] decades of J at 0 K: kappa {decades[0]:+.2f}, offset "
          f"{decades[1]:+.2f}, mass {decades[2]:+.2f}, sum {decades.sum():+.2f}")
    print(f"[{name}] decades of J at 300 K, total {total_change[name]:+.2f}")
    print(f"[{name}] exponent factors: kappa {kappa/kappa_ref:.3f}, offset "
          f"{(phi/phi_ref)**1.5:.3f}, mass {np.sqrt(mass/mass_ref):.3f}")
    loss = np.exp(log_current(F, phi - 0.1, mass) - log_all)
    print(f"[{name}] current factor for 0.1 eV less offset, 0 K: {loss:.2f}")
    phi_even = phi_ref*(kappa_ref/kappa)**(2/3)*(mass_ref/mass)**(1/3)
    action_ref = numerical_action(F_ref, phi_ref, mass_ref)
    phi_numeric = brentq(lambda p: numerical_action(F, p, mass) - action_ref,
                         0.3, 4)
    assert abs(phi_numeric - phi_even) < 1e-6
    phi_full = brentq(lambda p: np.log(supply_current(F, p, mass, T_room)
                                       / J300_ref), 0.8, 3.0)
    print(f"[{name}] break-even offset: equal exponents {phi_even:.3f} eV, "
          f"equal 300 K currents {phi_full:.3f} eV")
    F_same = poisson_fields(0, eot_block, kappa)[0]
    assert F < F_same < F_ref and F_same * eot_block > phi
    change = (log_current(F_same, phi, mass) - log_ref) / np.log(10)
    print(f"[{name}] same physical thickness {eot_block/nm:.1f} nm: field "
          f"{F_same/1e9:.3f} V/nm, J change {change:+.2f} decades (0 K)")

assert total_change["A"] < 0 < total_change["B"]
assert residual["A"] < 0 < residual["ref"] < residual["B"]
print("all tests passed")
```

Running it gives:

```
Stack voltage 16.8 V; blocking equivalent thickness 6.0 nm (kappa 4)
Trap layer 6.0 nm, kappa 8; tunnel layer 5.0 nm, kappa 4
Hole barrier 4.0 eV, hole mass 0.40 m0; metal Fermi energy 5.0 eV
Tunnel-layer hole strength M_t = 20.239 eV^1.5 m0^0.5
Neutral-stack displacement 0.04250 C/m^2
[ref] kappa 4, offset 3.00 eV, mass 0.40 m0, thickness 6.0 nm
[ref] field 1.200 V/nm, drop 7.20 V, tunnel distance 2.50 nm
[ref] M = 13.145 eV^1.5 m0^0.5, M/M_ref = 1.000, exponent S = 18.71
[ref] J(0 K formula) 5.556e+03 A/m^2, J(300 K) 5.859e+03 A/m^2, exact matching factor 1.973
[ref] saturation: D_b/D_t 0.664, exponent law M/M_t 0.650
[ref] residual electrons 10.85 x 10^12 cm^-2, flat-band shift +3.68 V
[A] kappa 10, offset 2.50 eV, mass 0.40 m0, thickness 15.0 nm
[A] field 0.480 V/nm, drop 7.20 V, tunnel distance 5.21 nm
[A] M = 25.000 eV^1.5 m0^0.5, M/M_ref = 1.902, exponent S = 35.58
[A] J(0 K formula) 5.027e-05 A/m^2, J(300 K) 8.652e-05 A/m^2, exact matching factor 1.993
[A] saturation: D_b/D_t 1.269, exponent law M/M_t 1.235
[A] residual electrons -6.24 x 10^12 cm^-2, flat-band shift -2.12 V
[A] decades of J at 0 K: kappa -12.98, offset +4.94, mass +0.00, sum -8.04
[A] decades of J at 300 K, total -7.83
[A] exponent factors: kappa 2.500, offset 0.761, mass 1.000
[A] current factor for 0.1 eV less offset, 0 K: 8.62
[A] break-even offset: equal exponents 1.629 eV, equal 300 K currents 1.573 eV
[A] same physical thickness 6.0 nm: field 0.646 V/nm, J change -3.81 decades (0 K)
[B] kappa 20, offset 1.00 eV, mass 0.20 m0, thickness 30.0 nm
[B] field 0.240 V/nm, drop 7.20 V, tunnel distance 4.17 nm
[B] M = 8.944 eV^1.5 m0^0.5, M/M_ref = 0.680, exponent S = 12.73
[B] J(0 K formula) 2.633e+05 A/m^2, J(300 K) 3.873e+05 A/m^2, exact matching factor 2.009
[B] saturation: D_b/D_t 0.518, exponent law M/M_t 0.442
[B] residual electrons 17.22 x 10^12 cm^-2, flat-band shift +5.84 V
[B] decades of J at 0 K: kappa -33.90, offset +33.28, mass +2.29, sum +1.68
[B] decades of J at 300 K, total +1.82
[B] exponent factors: kappa 5.000, offset 0.192, mass 0.707
[B] current factor for 0.1 eV less offset, 0 K: 7.14
[B] break-even offset: equal exponents 1.293 eV, equal 300 K currents 1.205 eV
[B] same physical thickness 6.0 nm: field 0.365 V/nm, J change +3.94 decades (0 K)
all tests passed
```
